# Why metastable C49 TiSi2 can nucleate before stable C54: a program that tests the result

```python
"""Competition between C49 and C54 TiSi2 nuclei in an amorphous parent.

Result under test: C49 has the lower spherical nucleation barrier when
    gamma49/gamma54 < (g49/g54)**(2/3),  g = dmu/omega.
gamma: interface energy; dmu: driving free energy per TiSi2 formula unit (fu);
omega: volume per fu; g: driving free energy per volume.
Barrier: W = 16*pi*gamma**3/(3*g**2).
Internal units are eV, nm, s and K. Material inputs are rough model values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

EV_NM2 = 1e-18 / const.e       # one J/m2 expressed in eV/nm2
K_B = const.k / const.e
temperature = 800.0
kT = K_B * temperature
gamma49_si, gamma54_si = 0.25, 0.30
gamma49, gamma54 = gamma49_si * EV_NM2, gamma54_si * EV_NM2
omega49, omega54 = 0.045, 0.0425
dmu54, delta = 0.30, 0.03
dmu49 = dmu54 - delta
g49, g54 = dmu49 / omega49, dmu54 / omega54
attempt_rate, jump_energy = 1e13, 1.8
site_density, thickness, area = 22.0, 10.0, 1e6
sites = site_density * thickness * area


def barrier(gamma, g):
    return 16 * np.pi * gamma**3 / (3 * g**2)


def cap_factor(theta):
    c = np.cos(theta)
    return (2 - 3 * c + c**3) / 4


def numerical_barrier(gamma, g, theta=np.pi, caps=1):
    """Maximize work using integrated volume and area of one or two caps."""
    volume = caps * quad(lambda a: np.pi * np.sin(a)**3, 0, theta)[0]
    surface = caps * quad(lambda a: 2 * np.pi * np.sin(a), 0, theta)[0]
    removed_energy = caps * gamma * np.cos(theta)
    base = np.pi * np.sin(theta)**2

    def negative_work(r):
        return r**3 * volume * g - r**2 * (surface * gamma
                                          - base * removed_energy)
    fit = minimize_scalar(negative_work, bounds=(0, 6 * gamma / g),
                          method="bounded", options={"xatol": 1e-9})
    return -fit.fun, fit.x


# Barrier, critical radius, and wall or grain-boundary shape factors.
W49, W54 = barrier(gamma49, g49), barrier(gamma54, g54)
r49, r54 = 2 * gamma49 / g49, 2 * gamma54 / g54
n49, n54 = 2 * W49 / dmu49, 2 * W54 / dmu54
for gamma, g, W, r, n, omega in (
        (gamma49, g49, W49, r49, n49, omega49),
        (gamma54, g54, W54, r54, n54, omega54)):
    W_num, r_num = numerical_barrier(gamma, g)
    assert np.isclose(W_num, W, rtol=1e-7)
    assert np.isclose(r_num, r, rtol=1e-5)
    assert np.isclose(4 * np.pi * r_num**3 / (3 * omega), n, rtol=1e-4)
for degrees in (40, 75, 90, 130):
    theta = np.radians(degrees)
    for caps in (1, 2):
        W_num = numerical_barrier(gamma49, g49, theta, caps)[0]
        assert np.isclose(W_num, caps * cap_factor(theta) * W49, rtol=1e-6)

# Find both crossovers without using the closed barrier formula.
gamma_limit = gamma54 * (g49 / g54)**(2 / 3)
target = numerical_barrier(gamma54, g54)[0]
gamma_root = brentq(lambda x: numerical_barrier(x, g49)[0] - target,
                    0.5 * gamma54, 1.5 * gamma54)
assert np.isclose(gamma_root, gamma_limit, rtol=1e-6)
drive_limit = delta / (1 - omega49 / omega54 * (gamma49 / gamma54)**1.5)


def barrier_gap(drive54):
    return (numerical_barrier(gamma49, (drive54 - delta) / omega49)[0]
            - numerical_barrier(gamma54, drive54 / omega54)[0])


drive_root = brentq(barrier_gap, 0.05, 0.50)
assert np.isclose(drive_root, drive_limit, rtol=1e-6)
assert barrier_gap(0.8 * drive_limit) > 0 > barrier_gap(1.2 * drive_limit)
W49_equal_gamma = numerical_barrier(gamma54, g49)[0]
assert W49 < W54 < W49_equal_gamma


def cluster_kinetics(gamma, omega, dmu, largest=80):
    """Stationary flux per site and slowest cluster relaxation time."""
    n = np.arange(1, largest + 1)
    energy = ((36 * np.pi)**(1 / 3) * (omega * n)**(2 / 3) * gamma
              - n * dmu)
    up = 4 * attempt_rate * np.exp(-jump_energy / kT) * n**(2 / 3)
    down = up[:-1] * np.exp(np.diff(energy) / kT)
    diagonal = up[1:] + down
    bands = np.zeros((3, largest - 1))
    bands[0, 1:] = -down[1:]
    bands[1] = diagonal
    bands[2, :-1] = -up[1:-1]
    source = np.zeros(largest - 1)
    source[0] = up[0] * np.exp(-energy[0] / kT)
    population = solve_banded((1, 1), bands, source)
    modes = eigh_tridiagonal(diagonal, -np.sqrt(up[1:-1] * down[1:]),
                             eigvals_only=True)
    return up[-1] * population[-1], 1 / modes[0]


def rate_parts(W, n, kt=kT):
    attachment = (4 * attempt_rate * np.exp(-jump_energy / kt)
                  * n**(2 / 3))
    zeldovich = np.sqrt(W / (3 * np.pi * kt * n**2))
    return attachment, zeldovich, attachment * zeldovich * np.exp(-W / kt)


beta49, Z49, rate49 = rate_parts(W49, n49)
beta54, Z54, rate54 = rate_parts(W54, n54)
flux49, lag49 = cluster_kinetics(gamma49, omega49, dmu49)
flux54, lag54 = cluster_kinetics(gamma54, omega54, dmu54)
# The continuum saddle expansion has a correction of order kT/W.
assert np.isclose(flux49, rate49, rtol=0.03)
assert np.isclose(flux54, rate54, rtol=0.03)
assert np.isclose(cluster_kinetics(gamma49, omega49, dmu49, 120)[0],
                  flux49, rtol=1e-6)
share54 = rate54 / (rate49 + rate54)
rng = np.random.default_rng(7)
first54 = (rng.exponential(1 / rate54, 1000000)
           < rng.exponential(1 / rate49, 1000000))
sampling_error = np.sqrt(share54 * (1 - share54) / first54.size)
assert abs(first54.mean() - share54) < 5 * sampling_error
wait49, wait54 = 1 / (sites * rate49), 1 / (sites * rate54)


# Curvature correction gamma(r) = gamma*(1 - 2*length/r).
def curved_barrier(gamma, g, length):
    def negative_work(r):
        return (4 * np.pi * r**3 * g / 3
                - 4 * np.pi * gamma * (r**2 - 2 * length * r))
    fit = minimize_scalar(negative_work, bounds=(0.15, 1.5),
                          method="bounded", options={"xatol": 1e-9})
    return -fit.fun


curve_length = 0.02
curved49 = curved_barrier(gamma49, g49, curve_length)
curved54 = curved_barrier(gamma54, g54, curve_length)
length_limit = brentq(lambda x: curved_barrier(gamma54, g54, x) - W49,
                      0, 0.04)
angle_limit = brentq(lambda a: cap_factor(a) * W54
                     - cap_factor(np.pi / 2) * W49, 0.1, np.pi / 2)
strain_limit = brentq(lambda x: numerical_barrier(
    gamma49, (dmu49 - x) / omega49)[0] - W54, 0, 0.15)

# Later transformation: C54 now nucleates inside C49.
late_temperature, late_time = 1000.0, 30.0
late_kT = K_B * late_temperature
late_gamma_si = 0.15
late_gamma = late_gamma_si * EV_NM2
W_late, r_late = numerical_barrier(late_gamma, delta / omega54)
assert np.isclose(W_late, barrier(late_gamma, delta / omega54), rtol=1e-7)
barrier_budget = late_kT * np.log(sites * attempt_rate * late_time
                                  * np.exp(-jump_energy / late_kT))
factor_needed = barrier_budget / W_late
late_angle = brentq(lambda a: 2 * cap_factor(a) - factor_needed,
                    1e-3, np.pi / 2)
boundary_ratio = 2 * np.cos(late_angle)

# Elastic energy of a fully confined misfitting sphere.
shear_gpa, poisson = 100.0, 0.25
shear = shear_gpa * 1e9 * 1e-27 / const.e
bulk = 2 * shear * (1 + poisson) / (3 * (1 - 2 * poisson))
misfit = (omega54 / omega49)**(1 / 3) - 1
strain_density = 2 * shear * (1 + poisson) * misfit**2 / (1 - poisson)
matrix_coefficient = quad(
    lambda r: 4 * np.pi * r**2 * shear
    * ((-2 / r**3)**2 + 2 * (1 / r**3)**2), 1, np.inf)[0] / (4 * np.pi / 3)
elastic_fit = minimize_scalar(
    lambda x: 4.5 * bulk * (misfit - x * misfit)**2
    + matrix_coefficient * (x * misfit)**2, bounds=(0, 1), method="bounded")
assert np.isclose(elastic_fit.fun, strain_density, rtol=1e-6)
strain_fu = strain_density * omega54

print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Interface energy C49, C54: {gamma49_si:.3f}, {gamma54_si:.3f} J/m2")
print(f"Same interface energies: {gamma49:.4f}, {gamma54:.4f} eV/nm2")
print(f"Volume C49, C54: {omega49:.4f}, {omega54:.4f} nm3/fu")
print(f"Driving force C49, C54: {dmu49:.3f}, {dmu54:.3f} eV/fu")
print(f"C54 stability advantage delta: {delta:.3f} eV/fu")
print(f"Driving density C49, C54: {g49:.4f}, {g54:.4f} eV/nm3")
print(f"Driving density ratio C49/C54: {g49/g54:.4f}")
print(f"Critical radius C49, C54: {r49:.4f}, {r54:.4f} nm")
print(f"Critical size C49, C54: {n49:.2f}, {n54:.2f} fu")
print(f"Critical atom count C49, C54: {3*n49:.1f}, {3*n54:.1f}")
print(f"Barrier C49, C54: {W49:.4f}, {W54:.4f} eV")
print(f"Barrier/kT C49, C54: {W49/kT:.2f}, {W54/kT:.2f}")
print(f"Barrier difference C54-C49: {W54-W49:.4f} eV")
print(f"Interface factor in W49/W54: {(gamma49/gamma54)**3:.4f}")
print(f"Driving factor in W49/W54: {(g54/g49)**2:.4f}")
print(f"Barrier ratio W49/W54: {W49/W54:.4f}")
print(f"Interface ratio, actual and limit: {gamma49/gamma54:.4f}, "
      f"{gamma_limit/gamma54:.4f}")
print(f"Largest C49 interface energy: {gamma_limit/EV_NM2:.4f} J/m2")
print(f"Allowed rise of C49 interface energy: "
      f"{100*(gamma_limit/gamma49-1):.2f} %")
print(f"C49 barrier if given C54 interface energy: {W49_equal_gamma:.4f} eV")
print(f"C54 driving force where order changes: {drive_limit:.4f} eV/fu")
print(f"Attempt rate: {attempt_rate:.1e} 1/s; jump energy: {jump_energy:.2f} eV")
print(f"Parent site density: {site_density:.1f} 1/nm3")
print(f"Layer thickness: {thickness:.1f} nm; area: {area/1e6:.1f} um2")
print(f"Number of parent sites: {sites:.3e}")
print(f"Critical attachment C49, C54: {beta49:.1f}, {beta54:.1f} 1/s")
print(f"Zeldovich factor C49, C54: {Z49:.4f}, {Z54:.4f}")
print(f"Rate per site C49, C54: {rate49:.3e}, {rate54:.3e} 1/s")
print(f"Cluster-equation/formula rate C49, C54: {flux49/rate49:.4f}, "
      f"{flux54/rate54:.4f}")
print(f"Mean wait C49, C54: {wait49:.3g}, {wait54:.3g} s")
print(f"Rate ratio C49/C54: {rate49/rate54:.1f}")
print(f"Chance first nucleus is C49: {100*(1-share54):.3f} %")
print(f"Cluster relaxation C49, C54: {lag49:.3e}, {lag54:.3e} s")
print(f"C54 prefactor gain that equalizes rates: {rate49/rate54:.1f}")
print(f"Common curvature length tested: {curve_length:.3f} nm")
print(f"Curved barriers C49, C54: {curved49:.4f}, {curved54:.4f} eV")
print(f"C54-only curvature length erasing gap: {length_limit:.4f} nm")
print(f"C54 wall angle equalizing C49 at 90 deg: "
      f"{np.degrees(angle_limit):.2f} deg")
print(f"C49-only strain cost erasing gap: {strain_limit:.4f} eV/fu")
print(f"Later anneal: {late_temperature:.0f} K for {late_time:.0f} s")
print(f"C54/C49 interface energy: {late_gamma_si:.3f} J/m2")
print(f"C54 inside C49, barrier: {W_late:.2f} eV; radius: {r_late:.3f} nm")
print(f"Affordable later barrier: {barrier_budget:.3f} eV")
print(f"Required later shape factor: {factor_needed:.4f}")
print(f"Required grain-boundary lens angle: {np.degrees(late_angle):.2f} deg")
print(f"Required grain-boundary/interface energy ratio: {boundary_ratio:.3f}")
print(f"Shear modulus: {shear_gpa:.0f} GPa; Poisson ratio: {poisson:.2f}")
print(f"C54 in C49 linear misfit: {100*misfit:.3f} %")
print(f"Fully confined strain cost: {strain_fu:.4f} eV/fu")
print(f"Strain cost/delta: {strain_fu/delta:.3f}")
print("finished without a failed check")
```

It prints:

```
Temperature: 800 K; kT: 0.06894 eV
Interface energy C49, C54: 0.250, 0.300 J/m2
Same interface energies: 1.5604, 1.8725 eV/nm2
Volume C49, C54: 0.0450, 0.0425 nm3/fu
Driving force C49, C54: 0.270, 0.300 eV/fu
C54 stability advantage delta: 0.030 eV/fu
Driving density C49, C54: 6.0000, 7.0588 eV/nm3
Driving density ratio C49/C54: 0.8500
Critical radius C49, C54: 0.5201, 0.5305 nm
Critical size C49, C54: 13.10, 14.72 fu
Critical atom count C49, C54: 39.3, 44.2
Barrier C49, C54: 1.7682, 2.2076 eV
Barrier/kT C49, C54: 25.65, 32.02
Barrier difference C54-C49: 0.4394 eV
Interface factor in W49/W54: 0.5787
Driving factor in W49/W54: 1.3841
Barrier ratio W49/W54: 0.8010
Interface ratio, actual and limit: 0.8333, 0.8973
Largest C49 interface energy: 0.2692 J/m2
Allowed rise of C49 interface energy: 7.68 %
C49 barrier if given C54 interface energy: 3.0555 eV
C54 driving force where order changes: 0.1542 eV/fu
Attempt rate: 1.0e+13 1/s; jump energy: 1.80 eV
Parent site density: 22.0 1/nm3
Layer thickness: 10.0 nm; area: 1.0 um2
Number of parent sites: 2.200e+08
Critical attachment C49, C54: 1017.1, 1099.3 1/s
Zeldovich factor C49, C54: 0.1260, 0.1252
Rate per site C49, C54: 9.296e-10, 1.705e-12 1/s
Cluster-equation/formula rate C49, C54: 0.9944, 0.9955
Mean wait C49, C54: 4.89, 2.67e+03 s
Rate ratio C49/C54: 545.2
Chance first nucleus is C49: 99.817 %
Cluster relaxation C49, C54: 1.039e-02, 9.711e-03 s
C54 prefactor gain that equalizes rates: 545.2
Common curvature length tested: 0.020 nm
Curved barriers C49, C54: 1.3683, 1.7179 eV
C54-only curvature length erasing gap: 0.0179 nm
C54 wall angle equalizing C49 at 90 deg: 82.33 deg
C49-only strain cost erasing gap: 0.0284 eV/fu
Later anneal: 1000 K for 30 s
C54/C49 interface energy: 0.150 J/m2
C54 inside C49, barrier: 27.59 eV; radius: 2.653 nm
Affordable later barrier: 2.728 eV
Required later shape factor: 0.0989
Required grain-boundary lens angle: 43.04 deg
Required grain-boundary/interface energy ratio: 1.462
Shear modulus: 100 GPa; Poisson ratio: 0.25
C54 in C49 linear misfit: -1.887 %
Fully confined strain cost: 0.0315 eV/fu
Strain cost/delta: 1.050
finished without a failed check
```
